Dear Marta,

Take a Pt(111) skin held in compression by Pt₃Ni or Pt₃Co, and change one thing at a time. Does the d-band centre of a surface atom move up or down against the Fermi level, and by how much, if

(1) the compression is deepened, so that the bond strain goes from an assumed −0.02 to −0.03;
(2) the strain is reversed to +0.02;
(3) the atom sits at the edge of a close-packed step, with 7 nearest neighbours instead of the 9 of the terrace;
(4) the in-plane strain stays at −0.02, but the layer spacing is free to relax;
(5) the metal has a d filling of 0.3 instead of the assumed 0.9?

In case (5) the question is whether compression still moves the centre the same way. In all other cases the shift is counted from the starting state: a terrace atom whose nine bonds are all strained by −0.02.

THE RELATION WE NEED

Describe the d states of one atom by a rectangular band of width W centred at εd. Its density of states is constant between εd − W/2 and εd + W/2 and zero elsewhere. The filling f is the occupied fraction of the band, so

f = (EF − εd + W/2)/W.

Solve this for the position of the centre, which I call Δ:

Δ = εd − EF = W(1/2 − f).

Let each atom keep its number of d electrons, so that f is fixed. The Fermi level EF belongs to the whole crystal. When W changes at one atom, εd therefore has to move unless f = 1/2.

The width follows from the bonds. The second moment of the rectangular band about its centre is W²/12. In a tight-binding model with nearest-neighbour coupling, and with no coupling between d orbitals of the same atom, that moment is the sum of h² over the neighbours. Here h² is the squared coupling to all d orbitals of one neighbour, averaged over the five d orbitals of the atom. It depends on the length d of the bond and not on its direction. I take h ∝ d⁻⁵, and I take the same h(d) for every neighbour, including those in the alloy. For z equal bonds this gives

W = √(12z) |h| ∝ √z d⁻⁵.

Let s be the strain of the bonds, positive in tension, and W₀ the width for an unstrained terrace atom. Then

Δ = W₀ (1/2 − f) √(z/9) (1 + s)⁻⁵.

For a small strain on the terrace, (1 + s)⁻⁵ ≈ 1 − 5s, and the shift is

δΔ = 5 s W₀ (f − 1/2).

For a small change δz at fixed bond length, it is

δΔ = −W (f − 1/2) δz/(2z).

The alloy enters this model through s. Pt₃Ni and Pt₃Co give the same Δ if they impose the same s.

FIRST BY REASONING

With f above 1/2 the centre lies below EF, at a distance proportional to W. A wider band puts it deeper and a narrower band brings it up. So for cases (1) to (4) you can ask whether W grows or shrinks.

For sizes, assume W₀ = 6 eV. The strain formula then gives 0.120 eV for each 0.01 of strain.

(1) Shorter bonds couple more strongly. W grows and the centre goes down, by about 0.120 eV.

(2) Longer bonds couple more weakly. W shrinks and the centre goes up. The strain changes by 0.0400, so the estimate is +0.480 eV.

(3) Two neighbours are missing. W shrinks and the centre goes up. With δz = −2, z = 9 and W ≈ W₀, the estimate is +0.267 eV.

(4) To shorten all nine bonds equally, something must press on the surface from outside. Remove that pressure and the layers move apart. The three bonds to the layer below lengthen, W shrinks, and the centre goes up from its starting position. These three bonds carry a third of the first-order strain shift. If they returned just to their unstrained length, the centre would rise by about 0.0800 eV.

(5) With f below 1/2 the centre lies above EF. Compression still widens the band, but now this drives the centre further up. The sign of the response is reversed.

THEN BY CALCULATION

The unstrained terrace has Δ = −2.40 eV. In the starting state Δ = −2.66 eV, so the compression has moved the centre by −0.255 eV. The first-order formula gives −0.240 eV. The next term in the expansion of (1 + s)⁻⁵ is +15s². It adds to the widening under compression and opposes the narrowing under tension.

Now insert the changed values into the full formula for Δ and subtract the starting value.

(1) Strain −0.03: δΔ = −0.140 eV.

(2) Strain +0.02: δΔ = +0.481 eV.

(3) Seven neighbours: W is multiplied by √(7/9) = 0.882, and δΔ = +0.314 eV.

(5) Filling 0.3, with the same W₀: compression from zero strain to −0.02 moves the centre by +0.128 eV. The size is half that found for filling 0.9, because 1/2 − f has half the magnitude and the opposite sign.

Case (4) needs some elasticity, which comes next.

HOW FAR THE LAYERS MOVE APART

Let e be the in-plane strain, equal in all in-plane directions, and e⊥ the strain along the surface normal [111]. Write q = e⊥ − e. In the cubic axes each diagonal strain component is e + q/3 and each off-diagonal one is q/3. With M = C₁₁ + 2C₁₂, Hooke's law gives diagonal stresses M(e + q/3) and off-diagonal stresses 2C₄₄q/3. The stress on the free surface is the diagonal stress plus twice the off-diagonal one, and it must vanish:

M(e + q/3) + 4C₄₄q/3 = 0.

Hence q = −3Me/(M + 4C₄₄), and

e⊥ = −p e, with p = 2(M − 2C₄₄)/(M + 4C₄₄).

I use the elastic constants of bulk Pt for the skin, which is a premise of the model: C₁₁ = 346.7 GPa, C₁₂ = 250.7 GPa and C₄₄ = 76.5 GPa (room temperature, listed by D. N. Blaschke). They give p = 1.20. An in-plane strain of −0.02 thus comes with a normal strain of +0.0241.

A bond to the layer below has an in-plane part d₀/√3 and a normal part d₀√(2/3), where d₀ is the unstrained bond length. Its strain b follows from

(1 + b)² = [(1 + e)² + 2(1 + e⊥)²]/3,

which gives b = +0.00961. These bonds end up longer than in unstrained Pt, although the skin is compressed.

The six in-plane bonds have strain e and the three lower bonds have strain b. Adding their h² gives

W = W₀ √{[6(1 + e)⁻¹⁰ + 3(1 + b)⁻¹⁰]/9}.

(4) The result is Δ = −2.54 eV, so δΔ = +0.116 eV from the starting state. This exceeds the estimate made above, because the lower bonds pass beyond their unstrained length.

For small strains you can keep the simple formula if you insert the mean strain of the nine bonds:

s = e(7 − 2p)/9 = 0.510 e.

So if you measure an in-plane strain on a skin with a free surface, multiply it by this factor before you use δΔ = 5sW₀(f − 1/2). Entering e itself would nearly double the predicted first-order shift.

CAN COMPRESSION HIDE A STEP?

Cases (1) and (3) have opposite signs, so they can cancel. Ask for the further strain x of all bonds at the step edge, counted from their length in the starting state, that brings Δ back to the terrace value. The condition is

√(7/9) (1 + x)⁻⁵ = 1, so x = (7/9)^(1/10) − 1 = −0.0248.

Counted from unstrained Pt, the bonds at the edge then have a strain of −0.0443. Neither W₀ nor f appears in x. The answer therefore does not depend on the two parameters I had to assume for the band.

WHAT THIS DOES TO A DESORPTION STEP

To carry the shifts into a microkinetic model, add a linear rule for the binding energy B of an adsorbate, counted positive when it is bound:

δB = γ δΔ, with an assumed γ = 0.2.

Let the desorption barrier equal B, and let the prefactor and γ be the same in all cases. The desorption rate constant is then multiplied by

r = exp[−γ δΔ/(kB T)].

At T = 400 K this gives

(1) deeper compression: r = 2.25
(2) tension instead of compression: r = 0.0612
(3) step edge instead of terrace: r = 0.162
(4) layer spacing free: r = 0.509

Deeper compression speeds up desorption, and the other three changes slow it down. For first-order desorption at equal coverage, the rate changes by the same factor as the rate constant.

Yours,
Henrik